# Hard-wall or parabolic confinement from three nanosheet subband energies

**Question**

I have an exercise on two silicon (100) nanosheets, each 4 nm thick, with edges along ⟨110⟩. For each sheet I am given the three lowest width-subband energies, in meV, each good to ±0.2 meV:

- sheet A: 30.0, 44.8, 69.4
- sheet B: 30.0, 42.0, 54.1

One sheet is supposed to confine its electrons between hard side walls, the other in a parabolic potential. I must say which is which and find the confinement length of each. The mass for motion across the width is 0.19 \(m_0\).

I tried \(E_2/E_1\), expecting 4 for a box or 3 for an oscillator. I get 1.49 for A and 1.40 for B, which fits neither. What should I compare, and how far can I trust the length that comes out?

**Answer**

Your ratio fails because the energies are not measured from the floor of the width potential. Each contains the same unknown constant: the energy of confinement through the thickness plus whatever offset the gate and the choice of zero add. Write

\[
E_n = E_0+\varepsilon_n ,\qquad n=1,2,3,
\]

where \(\varepsilon_n\) is the energy of motion across the width \(x\). This assumes that the width motion separates from the other directions, and that all three levels belong to one valley type and one thickness subband. Differences remove \(E_0\), and a quotient of differences also removes the energy scale:

\[
a=E_2-E_1,\qquad b=E_3-E_1,\qquad R=\frac{b}{a}.
\]

**Hard walls**

Let the walls stand at \(y=0\) and \(y=W\), with a flat floor and constant mass \(m\). The solution of \(-(\hbar^2/2m)\psi''=\varepsilon\psi\) that vanishes at \(y=0\) is \(\sin ky\), with \(\varepsilon=\hbar^2k^2/2m\). It must also vanish at \(y=W\), so \(kW=n\pi\) and

\[
\varepsilon_n=n^2\,\frac{\pi^2\hbar^2}{2mW^2}.
\]

The gaps are \(4-1=3\) and \(9-1=8\) of these units, so \(R=8/3\approx2.667\). Solving the first gap for \(W\),

\[
a=\frac{3\pi^2\hbar^2}{2mW^2}
\quad\Rightarrow\quad
W=\pi\hbar\sqrt{\frac{3}{2ma}} .
\]

**Parabola**

For the potential \(m\omega^2x^2/2\), set \(l=\sqrt{\hbar/m\omega}\), \(u=x/l\) and \(D=d/du\). Both terms of the Hamiltonian then carry the factor \(\hbar\omega/2\):

\[
H=\frac{\hbar\omega}{2}\left(-D^2+u^2\right).
\]

Define \(A=u+D\) and \(A^\dagger=u-D\). Since \(D(uf)=f+uDf\),

\[
A^\dagger A=u^2-D^2-1,\qquad AA^\dagger=u^2-D^2+1 .
\]

Hence \(H=\tfrac12\hbar\omega(A^\dagger A+1)\) and \(AA^\dagger=A^\dagger A+2\), which give

\[
HA^\dagger=A^\dagger(H+\hbar\omega),\qquad HA=A(H-\hbar\omega).
\]

So \(A^\dagger\) raises an energy by \(\hbar\omega\) and \(A\) lowers it by the same amount. The mean of \(A^\dagger A\) is the squared norm of \(A\psi\), so no energy lies below \(\hbar\omega/2\). Repeated lowering must therefore end at a state with \(A\psi=0\). That state is \(\psi\propto e^{-u^2/2}\), with energy \(\hbar\omega/2\), and the levels are

\[
\varepsilon_n=\left(n-\tfrac12\right)\hbar\omega .
\]

The gaps are \(\hbar\omega\) and \(2\hbar\omega\), so \(R=2\). With \(a=\hbar\omega\),

\[
l=\sqrt{\frac{\hbar}{m\omega}}=\frac{\hbar}{\sqrt{ma}} .
\]

The two lengths mean different things. \(W\) is a distance between walls. \(l\) is the distance from the centre to the ground-state turning point, because \(m\omega^2l^2/2=\hbar\omega/2\). The classical width of the ground state is therefore \(2l\). For the same \(a\) and \(m\), the formulas give \(W/l=\pi\sqrt{3/2}\approx3.85\).

**Your two sheets**

For A, \(a=14.8\) meV and \(b=39.4\) meV, so \(R=2.66\). For B, \(a=12.0\) meV and \(b=24.1\) meV, so \(R=2.01\).

To see whether the reading error could blur the distinction, differentiate \(R\):

\[
\frac{\partial R}{\partial E_3}=\frac1a,\qquad
\frac{\partial R}{\partial E_2}=-\frac{b}{a^2}=-\frac Ra,\qquad
\frac{\partial R}{\partial E_1}=\frac{b-a}{a^2}=\frac{R-1}{a}.
\]

If each level may be off by \(\delta\), the worst case to first order adds the magnitudes:

\[
\delta R=\frac{\delta}{a}\left[1+R+(R-1)\right]=\frac{2R\,\delta}{a}.
\]

With \(\delta=0.2\) meV this is 0.07 for both sheets, while the two models differ by 0.67. Of the two candidates, A has hard walls and B is parabolic.

For the lengths, use \(\hbar^2/m_0=76.2\) meV nm²:

\[
W_A=\sqrt{\frac{3\pi^2\times76.2}{2\times0.19\times14.8}}\ \text{nm}=20.0\ \text{nm},
\]

\[
l_B=\sqrt{\frac{76.2}{0.19\times12.0}}\ \text{nm}=5.78\ \text{nm},\qquad 2l_B=11.6\ \text{nm}.
\]

The gap \(a\) can be wrong by \(2\delta\). Since both lengths vary as \(a^{-1/2}\), their relative error is half of \(2\delta/a\), that is \(\delta/a\). This gives ±0.3 nm for \(W_A\) and ±0.1 nm for \(l_B\). The mass also enters as \(m^{-1/2}\), so a mass 5% too large makes the length about 2.5% too small. \(R\) would not reveal that error, because the mass cancels from it.

You can also compute each length from \(b\), using 8 box units or 2 oscillator quanta. Sheet A gives \(W=20.0\) nm from both \(a\) and \(b\), whereas the parabolic formula would give conflicting values of \(l\), 5.2 and 4.5 nm. Sheet B gives \(l=5.8\) nm from both, whereas the hard-wall formula would give 22.2 and 25.6 nm. This is the ratio test expressed in lengths, not independent evidence for the model. Once the model is chosen, however, \(b\) fixes the length more tightly: the relative error is \(\delta/b\), that is ±0.1 nm for \(W_A\) and ±0.05 nm for \(l_B\).

**When the ratio is neither value**

Suppose the floor between hard walls is curved, \(V=U(2x/W)^2\), with \(x\) measured from the centre. To first order in \(U\), each level shifts by the mean of \(V\). The box density is \([1-\cos(2n\pi y/W)]/W\), with \(y=x+W/2\). The constant part contributes \(W^2/12\) to \(\langle x^2\rangle\). Two integrations by parts of the cosine part give \(W^2/(2\pi^2n^2)\), to be subtracted. Thus

\[
\langle V\rangle_n=\frac{4U}{W^2}\left(\frac{W^2}{12}-\frac{W^2}{2\pi^2n^2}\right)
=U\left(\frac13-\frac{2}{\pi^2n^2}\right).
\]

The gaps change by

\[
\Delta a=\frac{2U}{\pi^2}\left(1-\frac14\right)=\frac{3U}{2\pi^2},\qquad
\Delta b=\frac{2U}{\pi^2}\left(1-\frac19\right)=\frac{16U}{9\pi^2}.
\]

Their quotient, \(32/27\), is smaller than \(8/3\). A floor rising towards the walls (\(U>0\)) therefore lowers \(R\), and a central bump (\(U<0\)) raises it. Numerical solutions with \(W\) held at 20.03 nm give \(R=2.60\), 2.43 and 2.09 for \(U=5\), 20 and 100 meV, and \(R=2.75\) for \(U=-5\) meV.

An intermediate ratio thus shows that neither pure model holds, and neither length formula is then right. A curved floor is only one possible cause: a pure \(x^4\) well gives \(R=2.33\), a flat well 20 nm wide with barriers of only 60 meV gives 2.61, and a nonparabolic band also lowers \(R\). Nor do three levels determine a potential: \(R\) chooses between the two candidates you were given. A fourth level of the same ladder would add a real check, since \((E_4-E_1)/(E_2-E_1)\) is \((16-1)/3=5\) for the box and 3 for the parabola. In sheet A, however, the box puts that level \(5a=74\) meV above \(E_1\), where the other valleys have already begun and the next thickness subband starts within a few meV (see the last section). It need not be the fourth level observed, and would have to be identified first.

**How good is 20 nm as a physical width?**

With the parameters and matching rule used below, the largest correction estimated here comes from the oxide, which is not an infinite wall. Take a barrier \(V_b\) of roughly 3.1 eV and an oxide mass \(m_{ox}\) of roughly 0.5 \(m_0\). For \(\varepsilon\ll V_b\), the wave decays in the oxide at the rate \(\kappa=\sqrt{2m_{ox}V_b}/\hbar\). Inside the silicon, let the sine wave extrapolate to zero at a distance \(d\) beyond the wall. Its logarithmic slope at the wall is \(k\cot kd\approx1/d\) when \(kd\ll1\). Continuity of \(\psi\) and \(\psi'/m\) then requires

\[
\frac{1}{md}=\frac{\kappa}{m_{ox}}
\quad\Rightarrow\quad
2d=\frac{2m_{ox}}{m\kappa}=\frac{2\hbar\sqrt{m_{ox}}}{m\sqrt{2V_b}}\approx0.83\ \text{nm}.
\]

The hard-wall formula returns \(W+2d\) instead of the wall-to-wall distance. Solving the full matching condition for your gap gives 19.2 nm between the walls. The size of this correction depends on the interface model: oxide masses from 0.3 to 0.6 \(m_0\) give 0.64 to 0.90 nm, and matching \(\psi'\) instead of \(\psi'/m\) gives \(2d=2/\kappa\approx0.3\) nm, within the range of the band corrections below (0.1 to 0.6 nm). The total further down changes by the same amounts. The ratio stays at 2.667 because, at this order, \(d\) is the same for every level. A good ratio therefore does not guarantee an unbiased width.

Two smaller effects act in the same direction:

- **Nonparabolic band.** This concerns the band, not the confining potential. With \(E(1+\alpha E)=T\), where \(T\) is the parabolic-band energy, \(E\approx T-\alpha T^2\), so higher levels are lowered more. For \(\alpha\) of roughly 0.5 per eV, and with the thickness energy of 23.5 meV included in \(T\), \(R\) becomes 2.63 for A and 1.995 for B. The inferred \(W_A\) is 0.4 nm too large. This \(\alpha\) is an isotropic average, whereas the silicon valley is most strongly warped along ⟨110⟩. A two-band \(k\cdot p\) model of that warping gives \(R\approx2.55\) for A, a shift larger than the reading error though still far from 2, and an excess width of 0.2 or 0.6 nm for the two lowest valleys. These digits are for a 4 nm film with the valley 0.15 of the way from the X point to the zone centre; at 0.17 they become 2.58 and 0.1 or 0.5 nm, and a 3.7 nm film gives 0.4 or 0.5 nm.
- **Electron charge.** A uniform sheet density \(n_s\) in thickness \(t\), with all field lines leaving through the side walls, raises the centre by \(e^2n_sW^2/(8t\epsilon)\), where \(\epsilon\) is the permittivity of silicon. At \(10^{10}\) cm⁻² this is 1.9 meV. It moves \(R\) to 2.70 and makes the inferred \(W_A\) 0.2 nm too large. The same charge with the \(\cos^2\) profile of the ground subband gives 2.7 meV, 2.72 and 0.3 nm. This density is only one electron per 500 nm of sheet length, so the smeared-charge estimate is an order of magnitude at best. Gates on the top and bottom faces take most of the field lines: with 1 to 2 nm of oxide all round, the excess at this density is below 0.1 nm. The estimate grows in proportion to \(n_s\), so it holds only near threshold.

Treating the three corrections as small and additive puts the wall-to-wall width of A about 1.4 nm, or 7%, below the simple answer; solved together they give 1.3 nm, and the smaller charge term of a gated sheet lowers the sum by a further 0.1 to 0.2 nm. This sum leaves out the image potential of a single electron, which is present at zero density and, with SiO₂, acts the other way: the lower permittivity outside pushes the electron away from the side walls. For a 20 nm × 4 nm sheet with hard walls, averaged over the thickness ground state, it lowers \(R\) to 2.59 and makes the inferred width 0.7 nm too small in thick SiO₂, cancelling about half of the sum. With metal gates all round it is 0.1 nm too small behind 1 nm of SiO₂ and 0.25 nm behind 2 nm, and 0.1 nm too large behind 1 nm of a dielectric of relative permittivity 20. The net bias thus depends on the surroundings and is known only to about half a nanometre. For B, hard edges 40 nm apart would change \(R\) only to 2.004, since the classical width of its third level is 25.9 nm.

**Relation to real devices**

A silicon sheet a few nanometres thick and some tens of nanometres wide is in the range of gate-all-around transistors. Etched side walls make the box the natural first model for such a sheet. A parabola, as in sheet B, is more natural where distant gates confine the electrons: a simple split-gate model tuned to a 12 meV gap gives \(R\) within 0.03 of 2 for gates 10 to 30 nm away, but 2.13 for a 30 nm gap only 5 nm away. A depletion parabola of this curvature, \(m\omega^2=e^2N/\epsilon\), needs \(N\approx2\times10^{17}\) cm⁻³, about 33 nm between dopants in a 4 nm film, too sparse to give a smooth potential. Rough edges and rounded corners are not included in the estimates above.

The three levels must also form a single ladder. In sheet A, the next thickness subband starts 70 meV above \(E_1\) and the other valleys start 60 meV above it, both beyond \(b=39.4\) meV. These are parabolic-band values: the \(\alpha\) used above lowers them to 66 and 57 meV, and one atomic layer of thickness moves them by 3 to 5 meV. Sheet B has the same thickness energies. Its width zero-point energy is only 6 meV, so a heavier width mass can lower the other valleys by no more than that, and they too stay well above its third level. The two lowest valleys are treated here as degenerate, but a thin (100) film splits them. A two-band chain model with hard walls gives 0.1 to 3 meV for 26 to 33 atomic layers with the valley at 0.85 of the way to the X point (0.5 to 4 meV with it at 0.82), oscillating with thickness, so in a real sheet each level is a doublet and the three energies must be taken from the same member.

Temperature also limits the measurement. If the levels are read by sweeping a Fermi edge through them, the resolution is set by \(-df/dE\propto\operatorname{sech}^2[(E-\mu)/2k_BT]\). This falls to half its peak where \(\cosh^2=2\), so its full width is \(4\,\mathrm{arccosh}(\sqrt2)\,k_BT\approx3.5\,k_BT\). That is 1.3 meV at 4.2 K but 91 meV at 300 K, more than either sheet's whole three-level span. The width equals \(E_2-E_1\) at 49 K for A and 39 K for B, so readings of this kind need temperatures well below those. Low temperature is not enough, because the sweep itself fills the sheet. With two spins and two valleys the line density per subband is \(4k_F/\pi\), so, with the bare levels, placing \(\mu\) at \(E_2\) in sheet A takes \(1.7\times10^{12}\) cm⁻² and at \(E_3\) \(5\times10^{12}\) cm⁻², far beyond the \(10^{10}\) cm⁻² used above. With gates behind 1 nm of SiO₂ on all sides, a self-consistent Hartree solution with \(\mu\) at \(E_2\) (density \(1.3\times10^{12}\) cm⁻²) shrinks \(a\) from 14.8 to about 9 meV and raises \(R\) to about 3.8; even with a dielectric of relative permittivity 20 the values are about 10 meV and 3.4. Levels read this way need a self-consistent model, not the bare formulas. The numerical output below lists the values for the exercise and the simple estimates.

## Computed results

```
hbar^2/m0 = 76.200 meV nm^2
masses: width 0.19, heavy 0.92 m0; thickness 4.0 nm
A: levels 30.0, 44.8, 69.4 meV, each +/- 0.2 meV
A: E2-E1 = 14.8 meV, E3-E1 = 39.4 meV
A: R = 2.662 +/- 0.072
A: hard-wall W from E2-E1, E3-E1 = 20.03, 20.05 nm
A: parabolic l from E2-E1, E3-E1 = 5.21, 4.51 nm
B: levels 30.0, 42.0, 54.1 meV, each +/- 0.2 meV
B: E2-E1 = 12.0 meV, E3-E1 = 24.1 meV
B: R = 2.008 +/- 0.067
B: hard-wall W from E2-E1, E3-E1 = 22.24, 25.63 nm
B: parabolic l from E2-E1, E3-E1 = 5.78, 5.77 nm
A: length error from readings = 0.27 nm
B: length error from readings = 0.10 nm
B: ground-state classical width 2l = 11.56 nm
W/l at equal E2-E1 = 3.848
oxide barrier 3.1 eV, oxide mass 0.5 m0
A: wall-to-wall width with finite barrier = 19.21 nm
A: leakage formula for the excess width = 0.83 nm
A: R with finite barrier = 2.6673
nonparabolicity = 0.5 per eV, thickness energy = 23.5 meV
A: R with nonparabolicity = 2.633
A: excess of inferred W, nonparabolicity = 0.37 nm
B: R with nonparabolicity = 1.995
A: floor rise to walls   -5.0 meV: R = 2.748
A: floor rise to walls    0.0 meV: R = 2.667
A: floor rise to walls    5.0 meV: R = 2.595
A: floor rise to walls   20.0 meV: R = 2.428
A: floor rise to walls  100.0 meV: R = 2.088
A: density 1e+10 cm^-2, permittivity 11.7, central bump = 1.94 meV
A: R with self-charge = 2.697
A: excess of inferred W, self-charge = 0.20 nm
B: third-level classical width = 25.9 nm
B: R with hard edges 40 nm apart = 2.0039
summed |bias| in R: A 0.065, B 0.008; half the model gap = 0.333
A: next thickness subband above E1 = 70.4 meV
A: other valleys above E1 = 59.8 meV
thermal width at 4.2 K = 1.28 meV
thermal width at 300.0 K = 91.14 meV
A: thermal width equals E2-E1 at 49 K
B: thermal width equals E2-E1 at 39 K
```
